# Why Germanium's Ground-Triplet Interval Ratio Is Near 1.5, Not Two: a numerical check

```python
# Result under test: in a p^2 configuration the triplet interval ratio
#   R = (E2 - E1)/(E1 - E0)
# is 2 without singlet-triplet mixing and falls to about 1.5 with it when
# zeta/F2 is about 0.9 (rough regime of the free germanium atom).
# zeta: spin-orbit constant; F2 = F^2/25: reduced Slater integral;
# E0, E1, E2: levels J = 0, 1, 2 measured from the unsplit 3P term;
# gap_D, gap_S: heights of 1D and 1S above 3P. Energies are in cm^-1.
# One side: 15-state matrix from angular integrals and spin matrices.
# Other side: closed formulas from two-by-two blocks.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# ---- quadrature on the unit sphere (weights sum to one) ----
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
c_grid, phi_grid = np.meshgrid(cos_nodes, phi, indexing="ij")
s_grid = np.sqrt(1 - c_grid**2)
n = np.array([s_grid * np.cos(phi_grid), s_grid * np.sin(phi_grid),
              c_grid]).reshape(3, -1)
w = np.repeat(cos_weights / 2, 16) / 16
delta = np.eye(3)

# ---- one-electron operators, basis (px, py, pz) x (up, down) ----
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[j, i, k] = 1, -1
l_orb = [-1j * eps[k] for k in range(3)]
s_spin = [np.array([[0, 1], [1, 0]], complex) / 2,
          np.array([[0, -1j], [1j, 0]]) / 2,
          np.array([[1, 0], [0, -1]], complex) / 2]
l_one = [np.kron(m, np.eye(2)) for m in l_orb]
s_one = [np.kron(np.eye(3), m) for m in s_spin]
ls_one = sum(a @ b for a, b in zip(l_one, s_one))

# ---- antisymmetric two-electron space ----
columns = []
for i in range(6):
    for j in range(i + 1, 6):
        v = np.zeros((6, 6))
        v[i, j], v[j, i] = 1 / np.sqrt(2), -1 / np.sqrt(2)
        columns.append(v.ravel())
anti = np.array(columns).T


def two_electron_sum(op):
    full = np.kron(op, np.eye(6)) + np.kron(np.eye(6), op)
    return anti.T @ full @ anti


L = [two_electron_sum(m) for m in l_one]
S = [two_electron_sum(m) for m in s_one]
L_sq = sum(m @ m for m in L)
S_sq = sum(m @ m for m in S)
J_sq = sum((a + b) @ (a + b) for a, b in zip(L, S))
spin_orbit = two_electron_sum(ls_one)

# Coulomb angular part P2(n1.n2) = (3/2) sum_ij Q_ij(1) Q_ij(2)
coulomb = np.zeros((36, 36))
for i in range(3):
    for j in range(3):
        q_fun = n[i] * n[j] - delta[i, j] / 3
        q_mat = 3 * np.einsum("ap,bp,p->ab", n, n, w * q_fun)
        q_one = np.kron(q_mat, np.eye(2))
        coulomb += 1.5 * np.kron(q_one, q_one)
coulomb = 25 * anti.T @ coulomb @ anti      # in units of F2

one15 = np.eye(15)
P_trip = S_sq / 2
P_D = (one15 - P_trip) @ L_sq / 6
P_S = one15 - P_trip - P_D
for proj, size, energy in [(P_trip, 9, -5), (P_D, 5, 1), (P_S, 1, 10)]:
    assert np.allclose(proj @ proj, proj, atol=1e-10)
    assert abs(np.trace(proj) - size) < 1e-10
    assert np.allclose(coulomb @ proj, energy * proj, atol=1e-9)

# spin-orbit action inside 3P and its couplings to the singlets
LS = sum(a @ b for a, b in zip(L, S))
assert np.allclose(P_trip @ spin_orbit @ P_trip,
                   P_trip @ LS @ P_trip / 2, atol=1e-10)
strength_S = np.linalg.norm(P_S @ spin_orbit @ P_trip)
strength_D = np.linalg.norm(P_D @ spin_orbit @ P_trip) / np.sqrt(5)
assert abs(strength_S - np.sqrt(2)) < 1e-10
assert abs(strength_D - 1 / np.sqrt(2)) < 1e-10


def matrix_levels(zeta, F2, with_S=True, with_D=True):
    """Lowest level and its vector for J = 0, 1, 2 from the full matrix."""
    so = sum(p @ spin_orbit @ p for p in (P_trip, P_D, P_S))
    for proj, switch in ((P_S, with_S), (P_D, with_D)):
        if switch:
            part = proj @ spin_orbit @ P_trip
            so = so + part + part.conj().T
    H = F2 * (coulomb + 5 * one15) + zeta * so
    energies, vectors = np.linalg.eigh((H + H.conj().T) / 2)
    found = {}
    for e, v in zip(energies, vectors.T):
        jj = np.vdot(v, J_sq @ v).real
        J = int(round((np.sqrt(1 + 4 * abs(jj)) - 1) / 2))
        assert abs(jj - J * (J + 1)) < 1e-5
        found.setdefault(J, (e, v))
    return [found[J][0] for J in range(3)], [found[J][1] for J in range(3)]


def formula_levels(zeta, gap_D, gap_S, mix=1.0):
    E0 = (gap_S - zeta) / 2 - np.sqrt((gap_S + zeta)**2
                                     + 8 * (mix * zeta)**2) / 2
    E2 = (gap_D + zeta / 2) / 2 - np.sqrt((gap_D - zeta / 2)**2
                                         + 2 * (mix * zeta)**2) / 2
    return [E0, -zeta / 2, E2]


def ratio(E):
    return (E[2] - E[1]) / (E[1] - E[0])


def weak_ratio(zeta, gap_D, gap_S):
    return 2 * (1 - zeta / (2 * gap_D)) / (1 + 4 * zeta / gap_S)


# ---- example parameters: round effective values for free germanium ----
F2, zeta = 1000.0, 900.0
gap_D, gap_S = 6 * F2, 15 * F2
for x in (0.1, 0.5, 0.9, 2.0, 5.0):
    assert np.allclose(matrix_levels(x * F2, F2)[0],
                       formula_levels(x * F2, gap_D, gap_S), atol=1e-6)

E, vec = matrix_levels(zeta, F2)
R = ratio(E)
low, high = E[1] - E[0], E[2] - E[1]
share_S = np.vdot(vec[0], P_S @ vec[0]).real
share_D = np.vdot(vec[2], P_D @ vec[2]).real
share_1 = np.vdot(vec[1], (P_S + P_D) @ vec[1]).real
E_none = matrix_levels(zeta, F2, False, False)[0]
R_none = ratio(E_none)
R_S = ratio(matrix_levels(zeta, F2, True, False)[0])
R_D = ratio(matrix_levels(zeta, F2, False, True)[0])
assert abs(R_none - 2) < 1e-9
assert abs(share_1) < 1e-9 and abs(E[1] - E_none[1]) < 1e-8
assert R < R_S < R_D < 2
assert abs(R - 1.5) < 0.05

# error of the weak-mixing formula must fall fourfold when zeta is halved
errors = [abs(ratio(matrix_levels(z, F2)[0]) - weak_ratio(z, gap_D, gap_S))
          for z in (20.0, 10.0)]
assert 3.8 < errors[0] / errors[1] < 4.2
x_half = brentq(lambda x: ratio(formula_levels(x, 6, 15)) - 1.5, 0.1, 3)
assert abs(ratio(matrix_levels(x_half * F2, F2)[0]) - 1.5) < 1e-8

# ---- neglected: spin-spin force, Gaussian p orbital r exp(-a r^2) ----
# This nodeless orbital understates the force: Hartree-Fock 4p orbitals of
# germanium give q of nearly 0.6 cm^-1, which is still far too weak to matter.
hartree_cm = const.value("hartree-inverse meter relationship") / 100
norm = quad(lambda r: r**4 * np.exp(-2 * r * r), 0, 8)[0]


def inner(r):
    return quad(lambda t: t**6 * np.exp(-2 * t * t), 0, r)[0]


slater_unit = 2 * quad(lambda r: r * np.exp(-2 * r * r) * inner(r),
                       0, 8)[0] / norm**2
a = (25 * F2 / hartree_cm / slater_unit)**2
r_end = 9 / np.sqrt(a)
inv_r3 = (quad(lambda r: r * np.exp(-a * r * r), 0, r_end)[0]
          / quad(lambda r: r**4 * np.exp(-a * r * r), 0, r_end)[0])
q_ss = const.fine_structure**2 * inv_r3 * hartree_cm

trip = np.zeros((4, 3))
trip[0, 0] = trip[3, 2] = 1
trip[1, 1] = trip[2, 1] = 1 / np.sqrt(2)
H_ss = np.zeros((9, 9), complex)
for i in range(3):
    for j in range(3):
        tensor = np.array([[1.5 * np.sum(w * (delta[k, m] - n[k] * n[m])
                            * (delta[i, j] - 3 * n[i] * n[j]))
                            for m in range(3)] for k in range(3)])
        spin_pair = trip.T @ np.kron(s_spin[i], s_spin[j]) @ trip
        H_ss += np.kron(tensor, spin_pair)
ss = np.linalg.eigvalsh(H_ss)     # degeneracies 1, 5, 3 give J = 0, 2, 1
assert np.allclose(ss, [-0.5] + [-0.05] * 5 + [0.25] * 3, atol=1e-10)
E_ss = [E[0] + q_ss * ss[0], E[1] + q_ss * ss[8], E[2] + q_ss * ss[3]]
R_ss = ratio(E_ss)
assert abs(R_ss - R) < 0.1 * (2 - R)

# ---- neglected: spin-orbit mixing with a distant p p' configuration ----
# Only the pure spin-orbit path is sized here. The path that combines
# Coulomb repulsion with spin-orbit coupling is left out and can be larger.
distance, zeta_cross = 40000.0, zeta / 2
H_far = (np.kron(np.array([[0, zeta_cross], [zeta_cross, 0]]), ls_one)
         + np.kron(np.diag([0, distance]), np.eye(6)))
e_far = np.linalg.eigvalsh(H_far)
zeta_change = (e_far[5] - e_far[0]) / 1.5
assert abs(zeta_change / (zeta_cross**2 / (2 * distance)) - 1) < 1e-3
R_far = ratio(matrix_levels(zeta + zeta_change, F2)[0])

# ---- sensitivity to singlet positions and to mixing strength ----
gap_cases = {(d, s): ratio(formula_levels(zeta, d * gap_D, s * gap_S))
             for d in (0.9, 1.1) for s in (0.9, 1.1)}
mix_cases = [ratio(formula_levels(zeta, gap_D, gap_S, m))
             for m in (0.9, 1.1)]
assert max(list(gap_cases.values()) + mix_cases) < 1.7

meV = 100 * const.h * const.c / const.e * 1000
print(f"F2 (rough model input): {F2:.0f} cm^-1")
print(f"zeta (rough model input): {zeta:.0f} cm^-1")
print(f"gap 3P to 1D: {gap_D:.0f} cm^-1")
print(f"gap 3P to 1S: {gap_S:.0f} cm^-1")
print(f"coupling 3P0-1S0, magnitude: {strength_S * zeta:.1f} cm^-1")
print(f"coupling 3P2-1D2, magnitude: {strength_D * zeta:.1f} cm^-1")
for J in range(3):
    print(f"J={J} level without mixing: {E_none[J]:.1f} cm^-1")
    print(f"J={J} level with mixing: {E[J]:.1f} cm^-1")
    print(f"J={J} shift by mixing: {E[J] - E_none[J] + 0.0:.1f} cm^-1"
          .replace("-0.0 ", "0.0 "))
print(f"lower interval without mixing: {E_none[1] - E_none[0]:.1f} cm^-1")
print(f"upper interval without mixing: {E_none[2] - E_none[1]:.1f} cm^-1")
print(f"lower interval: {low:.1f} cm^-1 = {low * meV:.1f} meV")
print(f"upper interval: {high:.1f} cm^-1 = {high * meV:.1f} meV")
print(f"total triplet width: {low + high:.1f} cm^-1")
print(f"1S share in lowest J=0 level: {100 * share_S:.2f} %")
print(f"1D share in lowest J=2 level: {100 * share_D:.2f} %")
print(f"ratio, no mixing: {R_none:.3f} (no unit)")
print(f"ratio, only 1S mixing: {R_S:.3f} (no unit)")
print(f"ratio, only 1D mixing: {R_D:.3f} (no unit)")
print(f"ratio, both mixings: {R:.3f} (no unit)")
print(f"ratio, weak-mixing formula: {weak_ratio(zeta, gap_D, gap_S):.3f}"
      " (no unit)")
for x in (0.1, 0.5, 0.8, 1.0, 2.0):
    print(f"ratio at zeta/F2 = {x:.1f}: "
          f"{ratio(matrix_levels(x * F2, F2)[0]):.3f} (no unit)")
print(f"zeta/F2 giving ratio 1.5: {x_half:.3f} (no unit)")
print(f"Gaussian exponent matched to F2: {a:.4f} bohr^-2")
print(f"spin-spin scale q, Gaussian orbital: {q_ss:.3f} cm^-1")
print(f"ratio change by spin-spin force, Gaussian orbital: {R_ss - R:.4f} (no unit)")
print(f"assumed distance of p p' configuration: {distance:.0f} cm^-1")
print(f"assumed cross coupling zeta': {zeta_cross:.0f} cm^-1")
print(f"zeta change by pure spin-orbit p p' mixing: {zeta_change:.2f} cm^-1")
print(f"ratio change by pure spin-orbit p p' mixing: {R_far - R:.4f} (no unit)")
for (d, s), value in gap_cases.items():
    print(f"ratio, 1D gap x {d:.1f}, 1S gap x {s:.1f}: {value:.3f} (no unit)")
print(f"ratio, mixing strength x 0.9: {mix_cases[0]:.3f} (no unit)")
print(f"ratio, mixing strength x 1.1: {mix_cases[1]:.3f} (no unit)")
print("all assertions hold")
```

Running it gives:

```
F2 (rough model input): 1000 cm^-1
zeta (rough model input): 900 cm^-1
gap 3P to 1D: 6000 cm^-1
gap 3P to 1S: 15000 cm^-1
coupling 3P0-1S0, magnitude: 1272.8 cm^-1
coupling 3P2-1D2, magnitude: 636.4 cm^-1
J=0 level without mixing: -900.0 cm^-1
J=0 level with mixing: -1001.2 cm^-1
J=0 shift by mixing: -101.2 cm^-1
J=1 level without mixing: -450.0 cm^-1
J=1 level with mixing: -450.0 cm^-1
J=1 shift by mixing: 0.0 cm^-1
J=2 level without mixing: 450.0 cm^-1
J=2 level with mixing: 378.0 cm^-1
J=2 shift by mixing: -72.0 cm^-1
lower interval without mixing: 450.0 cm^-1
upper interval without mixing: 900.0 cm^-1
lower interval: 551.2 cm^-1 = 68.3 meV
upper interval: 828.0 cm^-1 = 102.7 meV
total triplet width: 1379.2 cm^-1
1S share in lowest J=0 level: 0.63 %
1D share in lowest J=2 level: 1.27 %
ratio, no mixing: 2.000 (no unit)
ratio, only 1S mixing: 1.633 (no unit)
ratio, only 1D mixing: 1.840 (no unit)
ratio, both mixings: 1.502 (no unit)
ratio, weak-mixing formula: 1.492 (no unit)
ratio at zeta/F2 = 0.1: 1.932 (no unit)
ratio at zeta/F2 = 0.5: 1.695 (no unit)
ratio at zeta/F2 = 0.8: 1.547 (no unit)
ratio at zeta/F2 = 1.0: 1.459 (no unit)
ratio at zeta/F2 = 2.0: 1.116 (no unit)
zeta/F2 giving ratio 1.5: 0.905 (no unit)
Gaussian exponent matched to F2: 0.0587 bohr^-2
spin-spin scale q, Gaussian orbital: 0.125 cm^-1
ratio change by spin-spin force, Gaussian orbital: -0.0003 (no unit)
assumed distance of p p' configuration: 40000 cm^-1
assumed cross coupling zeta': 450 cm^-1
zeta change by pure spin-orbit p p' mixing: 2.53 cm^-1
ratio change by pure spin-orbit p p' mixing: -0.0011 (no unit)
ratio, 1D gap x 0.9, 1S gap x 0.9: 1.459 (no unit)
ratio, 1D gap x 0.9, 1S gap x 1.1: 1.510 (no unit)
ratio, 1D gap x 1.1, 1S gap x 0.9: 1.486 (no unit)
ratio, 1D gap x 1.1, 1S gap x 1.1: 1.539 (no unit)
ratio, mixing strength x 0.9: 1.581 (no unit)
ratio, mixing strength x 1.1: 1.421 (no unit)
all assertions hold
```
